# Direct RPA for the Hubbard model depends on a vanishing term

Put two electrons of opposite spin on two sites. They hop with amplitude \(t>0\) and repel with energy \(U>0\) when they share a site:

\[
H=-t\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{x=1,2}n_{x\uparrow}n_{x\downarrow}.
\]

An occupation number is 0 or 1, so \(n_{x\sigma}^2=n_{x\sigma}\). This is the Pauli principle on one site, and it allows us to add

\[
W_\lambda=\frac{\lambda U}{2}\sum_{x\sigma}\left(n_{x\sigma}^2-n_{x\sigma}\right)=0
\]

with any real \(\lambda\). The Hamiltonian is unchanged. It is tempting to conclude that "the direct random-phase approximation (RPA) of the Hubbard model" is one definite energy. The dimer shows that it is not: \(\lambda=1\) and \(\lambda=0\) give second-order energies that differ by a factor of two.

Both choices arise naturally. With \(N=n_\uparrow+n_\downarrow\) and \(M=n_\uparrow-n_\downarrow\) on one site, \(N^2=N+2n_\uparrow n_\downarrow\) and \(M^2=N-2n_\uparrow n_\downarrow\), hence

\[
Un_\uparrow n_\downarrow=\frac U2\,(N^2-N)=-\frac U2\,(M^2-N).
\]

The left side has no same-spin term, \(\lambda=0\). The charge form contains \(\frac U2 n_\sigma^2\), so \(\lambda=1\); this is what a spin-independent repulsion between densities gives. The spin form has \(\lambda=-1\).

## The exact dimer

The one-electron orbitals are \(g=(1,1)/\sqrt2\) with energy \(-t\) and \(u=(1,-1)/\sqrt2\) with energy \(+t\). The restricted Hartree-Fock determinant has both electrons in \(g\), with density \(\frac12\) per spin on each site. Its energy is

\[
E_{\rm HF}=-2t+2\cdot U\cdot\tfrac12\cdot\tfrac12=-2t+\frac U2 .
\]

The mean field \(U/2\) is the same on both sites, so the excitation gap remains \(D=2t\). Neither result depends on \(\lambda\): \(W_\lambda\) is the zero operator, so its expectation value vanishes in every determinant. In Hartree-Fock language, its direct and exchange parts cancel.

By reflection symmetry the determinant \(g_\uparrow g_\downarrow\) couples only to \(u_\uparrow u_\downarrow\), whose energy is \(2t+U/2\). The coupling is \(U\sum_x g(x)^2u(x)^2=U\cdot2\cdot\frac14=U/2\). The lower eigenvalue of this two-by-two matrix is \(U/2-\sqrt{4t^2+U^2/4}\). It is the ground state, because it is negative while the two odd states have energies 0 and \(U\). Measured from \(E_{\rm HF}\), the correlation energy is

\[
E_c^{\rm exact}=2t-\sqrt{4t^2+\frac{U^2}{4}}=-\frac{U^2}{16t}+\frac{U^4}{1024\,t^3}+\dots
\]

## What direct RPA does

Let \(p\) label an excitation from an occupied orbital \(i\) to an empty orbital \(a\) of the same spin, with Hartree-Fock gap \(D_p>0\) and, for real orbitals, transition density \(T_p(x)=\varphi_i(x)\varphi_a(x)\). Direct RPA treats these excitations as independent bosons \(b_p\), writes the density fluctuations as

\[
\delta n_{x\sigma}=\sum_{p\in\sigma}T_p(x)\,(b_p+b_p^\dagger),
\]

and couples them through the direct interaction alone, without exchange:

\[
H_B=\sum_pD_p\,b_p^\dagger b_p+\frac12\sum_{pq}K_{pq}(b_p+b_p^\dagger)(b_q+b_q^\dagger)-\frac12\sum_pK_{pp},
\]

\[
K_{pq}=U s_{pq}\sum_xT_p(x)T_q(x),\qquad
s_{pq}=\begin{cases}\lambda&\text{equal spins}\\1&\text{opposite spins.}\end{cases}
\]

The last term of \(H_B\) makes its expectation value zero in the boson vacuum. The vacuum stands for the Hartree-Fock determinant, whose energy has already been counted.

Set \(b_p+b_p^\dagger=\sqrt{2D_p}\,X_p\), with \(P_p\) the momentum conjugate to \(X_p\). Then \(D_pb_p^\dagger b_p=\frac12(P_p^2+D_p^2X_p^2)-\frac12D_p\), and the coupling becomes \(\sum_{pq}\sqrt{D_pD_q}\,K_{pq}X_pX_q\). These are coupled oscillators whose squared frequencies \(\Omega^2\) are the eigenvalues of \(D^2+2D^{1/2}KD^{1/2}\), where \(D\) is the diagonal matrix of gaps. If all of them are non-negative, the ground-state energy is

\[
E_c^{\rm RPA}=\frac12\left(\sum_\nu\Omega_\nu-\sum_pD_p-\sum_pK_{pp}\right).
\]

This is the direct-RPA correlation energy.

## The two answers for the dimer

There is one excitation per spin, with \(T=(\frac12,-\frac12)\) and \(\sum_xT(x)^2=\frac12\). Therefore

\[
K=\frac U2\begin{pmatrix}\lambda&1\\1&\lambda\end{pmatrix},\qquad \kappa_\pm=\frac{(\lambda\pm1)U}{2}.
\]

The eigenvector \((1,1)/\sqrt2\) is a charge fluctuation, with coupling \(\kappa_+\); \((1,-1)/\sqrt2\) is a spin fluctuation, with coupling \(\kappa_-\). Since both gaps equal \(D\), the channels separate, and each contributes

\[
e(\kappa)=\frac12\left(\sqrt{D^2+2D\kappa}-D-\kappa\right)
=-\frac{\kappa^2}{4D}+\frac{\kappa^3}{4D^2}-\frac{5\kappa^4}{16D^3}+\dots
\]

The series follows from \(\sqrt{1+z}=1+\frac z2-\frac{z^2}8+\frac{z^3}{16}-\frac{5z^4}{128}+\dots\) with \(z=2\kappa/D\).

Keeping the same-spin term gives \(\kappa_+=U\) and \(\kappa_-=0\). With \(D=2t\),

\[
E_c^{\rm keep}=\sqrt{t^2+tU}-t-\frac U2=-\frac{U^2}{8t}+\frac{U^3}{16t^2}+\dots
\]

Dropping it gives \(\kappa_\pm=\pm U/2\). The odd powers cancel between the channels:

\[
E_c^{\rm drop}=\frac12\left(\sqrt{4t^2+2tU}+\sqrt{4t^2-2tU}\right)-2t
=-\frac{U^2}{16t}-\frac{5U^4}{1024\,t^3}+\dots
\]

The leading terms differ by a factor of two, and the leading term of the exact expansion agrees with "drop"; at fourth order the two differ, even in sign. The cause can be read from \(K\). Its element \(K_{\uparrow\uparrow}=\lambda U/2\) lets \(H_B\) create two spin-up excitations at once, although there is only one spin-up electron to excite. At \(\lambda=1\) these impossible double excitations, with their spin-down partners, supply half of the second-order energy.

Take \(t=2\) eV and \(U=1\) eV, so that \(D=4\) eV. The second-order energies are

\[
-\frac{1^2}{8\cdot2}=-0.0625\ \text{eV (keep)},\qquad
-\frac{1^2}{16\cdot2}=-0.03125\ \text{eV (drop)}.
\]

For the full RPA with the term kept, the frequencies are \(\sqrt{16+8}=4.8990\) eV and 4 eV, and the diagonal of \(K\) sums to 1 eV:

\[
E_c^{\rm keep}=\tfrac12(4.8990+4-8-1)=-0.0505\ \text{eV}.
\]

With the term dropped, the frequencies are \(\sqrt{16\pm4}=4.4721\) and 3.4641 eV, and the diagonal of \(K\) is zero:

\[
E_c^{\rm drop}=\tfrac12(4.4721+3.4641-8)=-0.0319\ \text{eV}.
\]

The exact value is \(-0.0311\) eV. In hartree, the three energies are \(-0.00186\), \(-0.00117\) and \(-0.00114\). The ratio of the full RPA energies is 1.58, not 2: the factor of two belongs to second order. The spin form, \(\lambda=-1\), has the same second-order energy as "keep" but a full RPA energy of \(-0.0858\) eV. One Hamiltonian has given three direct-RPA energies.

## The general statement

Consider a Hubbard model with any real, spin-independent one-body part, and a Hartree-Fock reference with real orbitals, definite spins and positive gaps. Use the same Hartree-Fock gaps for every \(\lambda\). Then:

1. If the reference is an unpolarized closed shell, the second-order direct-RPA energy obeys \(E_2(\lambda)=(1+\lambda^2)E_2(0)\). Keeping the same-spin term doubles it.
2. For any such reference, polarized or not, \(E_2(0)\) is the exact second-order energy of Møller-Plesset perturbation theory about the Hartree-Fock determinant, with the sum of the Fock operators as the unperturbed Hamiltonian.
3. If the reference is polarized and \(E_2(0)\ne0\), then \(E_2(1)/E_2(0)\ge2\).

The condition on the gaps matters. If the reference were built with the Hartree potential alone, the same-spin term would add \(\lambda U\langle n_{x\sigma}\rangle\) to the one-body potential. In an inhomogeneous system the orbitals and gaps would then depend on \(\lambda\) as well, and the simple factor would not follow.

**Second order of direct RPA.** Acting on the boson vacuum, the coupling in \(H_B\) leaves \(\frac12\sum_{pq}K_{pq}b_p^\dagger b_q^\dagger|0\rangle\), because its constant part has been subtracted. For \(p\neq q\) the two orderings add up to the amplitude \(K_{pq}\), at excitation energy \(D_p+D_q\). For \(p=q\) the normalized two-boson state has amplitude \(\frac12K_{pp}\sqrt2\), whose square is \(\frac12K_{pp}^2\), at energy \(2D_p\). Second-order perturbation theory gives

\[
E_2=-\sum_{p<q}\frac{K_{pq}^2}{D_p+D_q}-\sum_p\frac{K_{pp}^2}{2\cdot2D_p}
=-\frac12\sum_{pq}\frac{K_{pq}^2}{D_p+D_q}.
\]

Separate the spins by defining

\[
S_{\sigma\sigma'}=\sum_{p\in\sigma}\sum_{q\in\sigma'}\frac{\left[\sum_xT_p(x)T_q(x)\right]^2}{D_p+D_q}.
\]

Equal-spin elements of \(K\) carry \(\lambda\), opposite-spin elements carry 1, and the latter occur in two orders. Hence

\[
E_2(\lambda)=-\frac{U^2}{2}\left[\lambda^2(S_{\uparrow\uparrow}+S_{\downarrow\downarrow})+2S_{\uparrow\downarrow}\right].
\]

In an unpolarized closed shell both spins have the same orbitals and gaps, so all these sums equal one number \(S\), and \(E_2(\lambda)=-(1+\lambda^2)U^2S\). This proves the first statement.

**Exact second order.** Take the sum of the Fock operators as the unperturbed Hamiltonian. Single excitations do not contribute, because the Fock matrix has no elements between occupied and empty orbitals. A double excitation \(i\to a\) with spin up and \(j\to b\) with spin down has, up to a sign, the matrix element \(U\sum_x\varphi_i\varphi_a\varphi_j\varphi_b=U\sum_xT_pT_q\). Each pair \((p,q)\) is a different determinant, so together they give \(-U^2S_{\uparrow\downarrow}=E_2(0)\).

For two excitations of equal spin, the term \(W_\lambda\) contributes a direct and an exchange part:

\[
\lambda U\left[\sum_x\varphi_i\varphi_a\varphi_j\varphi_b-\sum_x\varphi_i\varphi_b\varphi_j\varphi_a\right]=0 .
\]

The two sums are equal because all four orbitals are taken at the same site. Direct RPA keeps the first and omits the second, which is how a zero operator acquires an energy. This proves the second statement.

**Polarized references.** Write \(1/(D_p+D_q)=\int_0^\infty e^{-(D_p+D_q)\tau}\,d\tau\) and define \(Q^\sigma_{xy}(\tau)=\sum_{p\in\sigma}T_p(x)T_p(y)e^{-D_p\tau}\). Expanding the square in \(S_{\sigma\sigma'}\) as a double sum over sites gives

\[
S_{\sigma\sigma'}=\int_0^\infty d\tau\sum_{xy}Q^\sigma_{xy}(\tau)\,Q^{\sigma'}_{xy}(\tau),
\]

\[
S_{\uparrow\uparrow}+S_{\downarrow\downarrow}-2S_{\uparrow\downarrow}
=\int_0^\infty d\tau\sum_{xy}\left[Q^\uparrow_{xy}(\tau)-Q^\downarrow_{xy}(\tau)\right]^2\ge0 .
\]

Therefore \(E_2(1)/E_2(0)=1+(S_{\uparrow\uparrow}+S_{\downarrow\downarrow})/(2S_{\uparrow\downarrow})\ge2\), which is the third statement.

The numerical check includes an open four-site chain with nearest-neighbour hopping \(t=2\) eV, site energies \(0\), \(0.7\), \(-0.4\) and \(0.3\) eV, and \(U=1.5\) eV. For two electrons of each spin, the second-order energies are \(-0.2252\) eV (keep) and \(-0.1126\) eV (drop). For two up and one down they are \(-0.1293\) and \(-0.0503\) eV, a ratio of 2.57. In both cases explicit many-body perturbation theory reproduces "drop".

The extreme case is a single electron, which has no correlation energy. In the dimer it has one excitation, with \(K=\lambda U/2\). Dropping the term gives \(K=0\) and zero energy. Keeping it, with \(t=2\) eV and \(U=1\) eV, gives \(\frac12(\sqrt{16+4}-4-0.5)=-0.0139\) eV. The electron is correlating with its own density fluctuation.

## Beyond second order

Being right at second order does not make "drop" the better approximation at every \(U\). For the dimer with \(t=2\) eV, the correlation energies in eV are:

| \(U\) (eV) | keep | drop | exact |
|---|---|---|---|
| 0.5 | −0.0139 | −0.0079 | −0.0078 |
| 1.0 | −0.0505 | −0.0319 | −0.0311 |
| 2.0 | −0.1716 | −0.1363 | −0.1231 |
| 3.0 | −0.3377 | −0.3542 | −0.2720 |
| 3.5 | −0.4334 | −0.5543 | −0.3661 |

The two RPA curves cross at \(U=2.85\) eV, or \(1.43\,t\). At the tabulated points below the crossing "drop" is closer to the exact energy; at those above it, "keep" is closer.

The deterioration of "drop" comes from its spin channel, where the coupling \(-U/2\) is attractive and \(\Omega_-^2=4t^2-2tU\). The slope \(d\Omega_-/dU=-t/\Omega_-\) diverges as \(U\) approaches \(2t\), here 4 eV, and beyond that point the frequency is imaginary and the formula gives no real energy.

This breakdown signals a real defect of the reference. Let the spin-up orbital be \((\cos\theta,\sin\theta)\) and the spin-down orbital \((\sin\theta,\cos\theta)\). The energy of the determinant is

\[
E(\theta)=-2t\sin2\theta+\frac U2\sin^22\theta .
\]

At \(\theta=\pi/4+\eta\) one has \(\sin2\theta=\cos2\eta\approx1-2\eta^2\), so

\[
E\approx-2t+\frac U2+(4t-2U)\,\eta^2 .
\]

For \(U>2t\) the restricted determinant lowers its energy by polarizing the two sites in opposite directions. "Drop" becomes unstable at the same \(U\). "Keep" has \(\kappa_-=0\) in the dimer, so its frequencies stay real for all \(U>0\) and give no sign of this instability. The spin form has \(\kappa_-=-U\) and fails already at \(U=t\), here 2 eV, where the restricted determinant is still stable against this polarization.

Stating \(t\), \(U\) and the reference therefore does not define a direct-RPA energy for a Hubbard model. Even when the repulsion is written only with the densities \(n_{x\sigma}\), as here, the same-spin on-site coupling must be stated as well.

## Computed results

```
Dimer: hopping t = 2.0 eV, repulsion U = 1.0 eV
Hartree-Fock gap D = 4.0000 eV
Hartree-Fock total energy = -3.5000 eV
keep, lam=1: channel couplings 0.0000, 1.0000 eV; RPA roots 4.0000, 4.8990 eV
drop, lam=0: channel couplings -0.5000, 0.5000 eV; RPA roots 3.4641, 4.4721 eV
spin form, lam=-1: channel couplings -1.0000, 0.0000 eV; RPA roots 2.8284, 4.0000 eV
Second order, keep: -0.06250 eV = -0.002297 hartree
Second order, drop: -0.03125 eV = -0.001148 hartree
Second order, spin form: -0.06250 eV
Second-order ratio keep/drop = 2.0000
Full direct RPA, keep: -0.05051 eV = -0.001856 hartree
Full direct RPA, drop: -0.03188 eV = -0.001172 hartree
Full direct RPA, spin form: -0.08579 eV = -0.003153 hartree
Exact correlation: -0.03113 eV = -0.001144 hartree
Full RPA ratio keep/drop = 1.5843
Dimer scan: U, keep, drop, exact correlation energies (eV)
  0.5  -0.01393  -0.00785  -0.00780
  1.0  -0.05051  -0.03188  -0.03113
  2.0  -0.17157  -0.13630  -0.12311
  3.0  -0.33772  -0.35425  -0.27200
  3.5  -0.43338  -0.55428  -0.36606
Keep and drop cross at U = 2.8515 eV, U/t = 1.4258
Drop: RPA instability at U = 4.0000 eV
Restricted Hartree-Fock spin instability at U = 4.0000 eV
Spin form: RPA instability at U = 2.0000 eV
One electron, U = 1.0 eV: keep -0.01393 eV, drop 0.00000 eV, exact 0.00000 eV
Chain: t = 2.0 eV, U = 1.5 eV, site energies 0.0, 0.7, -0.4, 0.3 eV
Chain, 2 up 2 down, second order (eV): keep -0.22525, drop -0.11262, exact -0.11262; ratio 2.0000
Chain, 2 up 1 down, second order (eV): keep -0.12932, drop -0.05034, exact -0.05034; ratio 2.5690
```
